\section*{Activationless Hopping Conduction at Zero Temperature in Three Dimensions}

\section*{Setting}

Electrons occupy localized sites placed at random, without correlation, in three dimensions. The number of sites per volume and energy is a constant $g$, and site energies are independent of position. The charge unit $e$ is positive, and $F>0$ is the force per charge, so that an electron is pushed along $+x$ by the force $eF$. A site at $x$ with site energy $\varepsilon$ has total energy
\begin{equation}
E=\varepsilon-eFx .
\end{equation}
An electron hops from a filled site $i$ to an empty site $j$ at distance $r$ by giving energy to phonons. At $T=0$ there are no phonons to absorb, and the rate is taken as
\begin{equation}
W_{ij}=\nu_0\,e^{-2r/a}\ \text{ if } E_j<E_i,\qquad W_{ij}=0\ \text{ otherwise},
\label{rate}
\end{equation}
where $a$ is the localization radius. The model leaves out Coulomb interaction between electrons, any exponential dependence of $\nu_0$ on the energy released, and the distortion of the wavefunction tails by the field. Parts (f) and (g) estimate the effects of the first and the third omission; the second is not examined.

\section*{(a) Targets of one electron}

\textbf{Question.} An electron sits at the local Fermi level. As a first estimate, let the sites around it be filled up to that level and empty above it. How many empty sites within distance $r$ can it reach at $T=0$, and how is the distance to the nearest one distributed?

\textbf{Solution.} Put the electron at the origin with $\varepsilon_i=0$. A target at forward displacement $x$ must satisfy $E_j<E_i$, that is $\varepsilon_j<eFx$. It must also be empty, so $\varepsilon_j>0$. The allowed strip $0<\varepsilon_j<eFx$ exists for $x>0$ and contains $g\,eFx$ sites per volume. The field supplies the energy that a thermal activation would otherwise have to supply. With $x=r'\cos\theta$, integration over the forward half ball gives
\begin{align}
N(r)&=g\,eF\int_0^r r'^3\,dr'\;2\pi\int_0^{\pi/2}\cos\theta\sin\theta\,d\theta \nonumber\\
&=g\,eF\cdot\frac{r^4}{4}\cdot 2\pi\cdot\frac12=\frac{\pi}{4}\,g\,eF\,r^4 .
\label{count}
\end{align}
Three powers of $r$ come from volume and one from the energy strip, which widens with distance. The natural length is therefore
\begin{equation}
r_F=(g\,eF)^{-1/4},\qquad N=\frac{\pi}{4}\left(\frac{r}{r_F}\right)^4 .
\end{equation}
For uncorrelated sites the number of targets is Poisson distributed, so the probability that none lies within $r$ is
\begin{equation}
P(r)=e^{-N(r)} .
\label{survival}
\end{equation}
The mean distance to the nearest target is $\int_0^\infty P\,dr=\Gamma(5/4)(4/\pi)^{1/4}r_F=0.963\,r_F$. Direct counting in 4000 random surroundings gives $0.965\,r_F$.

\section*{(b) Carriers in single file}

\textbf{Question.} Suppose that carriers had to pass through every site they meet, each time hopping to the nearest target. How would the mean waiting time depend on the field when $r_F\gg a$?

\textbf{Solution.} Let $s=r/r_F$ and $\alpha=2r_F/a$. The waiting time is $\nu_0^{-1}e^{\alpha s}$, and by (\ref{survival}) the density of $s$ is $-dP/ds=\pi s^3e^{-\pi s^4/4}$. Hence
\begin{equation}
\nu_0\langle t\rangle=\int_0^\infty \pi s^3\,e^{h(s)}\,ds,\qquad h(s)=\alpha s-\frac{\pi}{4}s^4 .
\end{equation}
The maximum of $h$ follows from $\alpha=\pi s_*^3$, so $s_*=(\alpha/\pi)^{1/3}$ and
\begin{equation}
h(s_*)=\alpha s_*-\frac{\alpha s_*}{4}=\frac{3}{4\pi^{1/3}}\,\alpha^{4/3}.
\end{equation}
With $h''(s_*)=-3\pi s_*^2$, the Gaussian integral gives the prefactor $\pi s_*^3\sqrt{2\pi/(3\pi s_*^2)}=\pi s_*^2\sqrt{2/3}$. At $\alpha=400$ the leading exponent is 1509.2 and the prefactor adds 4.2, while numerical quadrature gives 1513.4 for $\ln(\nu_0\langle t\rangle)$.

Since $\alpha\propto F^{-1/4}$, this exponent varies as $F^{-1/3}$. The average is ruled by rare traps whose nearest target lies at $s_*$, which grows with $\alpha$. In three dimensions a carrier is not forced through such a trap. Once an electron has fallen into it, the trap is filled and accepts no other, and the current passes around it. The current is thus a question of connectivity, and neither the mean waiting time nor the typical nearest hop settles it.

\section*{(c) What scaling fixes}

\textbf{Question.} On which combination of $g$, $a$ and $F$ can the current density depend, apart from its unit?

\textbf{Solution.} Measure positions in $r_F$, site energies in $eFr_F$ and time in $1/\nu_0$:
\begin{equation}
\mathbf r=r_F\,\mathbf s,\qquad \varepsilon=eFr_F\,u,\qquad t=\tau/\nu_0 .
\end{equation}
The number of sites in a small cell becomes
\begin{equation}
g\,d^3r\,d\varepsilon=g\,r_F^3\,(eFr_F)\,d^3s\,du=d^3s\,du ,
\end{equation}
because $g\,eF\,r_F^4=1$. The site density in the scaled variables is one, whatever the field. The condition $E_j<E_i$ becomes $u_i-u_j+\Delta s_x>0$, with $\Delta s_x$ the forward displacement, and the rate becomes $e^{-\alpha s}$. The sole remaining parameter is $\alpha=2r_F/a$. A current density is charge per area and time, so
\begin{equation}
j=\frac{e\nu_0}{r_F^2}\,J(\alpha).
\label{scaled}
\end{equation}
This step does not assume a sharp Fermi level; it needs the constant $g$ and the rates (\ref{rate}). It leaves open the form of $J$: the single-file result of part (b), with $\alpha^{4/3}$, would also obey it.

\section*{(d) The exponent of the current}

\textbf{Question.} Find the leading behaviour of $\ln J$ for $\alpha\gg1$, and from it the field dependence of $\ln j$.

\textbf{Solution.} For large $\alpha$, hops of slightly different length have very different rates. Keep the hops with $s<\rho$ and ask whether they can sustain a current.

For $\rho\ll1$ they cannot. Start from the sharp filling. A pair can move if $u_i<0<u_j$ and $u_j-u_i<\Delta s_x$, which leaves an area $\Delta s_x^2/2$ in the plane of the two energies. The density of such pairs is
\begin{equation}
\int_{\text{half ball}}\frac{\Delta s_x^2}{2}\,d^3s=\frac12\cdot\frac{2\pi\rho^5}{15}=\frac{\pi\rho^5}{15}.
\end{equation}
After a first hop the electron is at most $\rho$ above the Fermi level. An electron at $u=\rho$ has
\begin{equation}
\int_{s<\rho}(\rho+\Delta s_x)\,d^3s=\frac{4\pi}{3}\rho^4
\label{hot}
\end{equation}
targets, since the term odd in $\Delta s_x$ vanishes. This is again a small number. The chains of hops die out, and the sites freeze. For $\rho\gg1$ each electron near the Fermi level has many targets, and motion continues. Between these limits lies a threshold $\rho_c$. Since the scaled problem contains no parameter other than the cut-off, $\rho_c$ is a pure number. This argument makes a finite, nonzero threshold plausible but does not prove it for an infinite medium; part (e) examines it in finite samples.

Now restore all hops. If $\rho$ is slightly above $\rho_c$, the retained network carries current with rates no smaller than $e^{-\alpha\rho}$. If $\rho$ is slightly below $\rho_c$, motion stops until a hop longer than $\rho$ occurs, at a rate below $e^{-\alpha\rho}$. Provided that the number of carriers and paths involved does not itself vary exponentially with $\alpha$, the two estimates close on
\begin{equation}
\ln J=-\rho_c\,\alpha+o(\alpha).
\label{lnJ}
\end{equation}
Insert $\alpha=2r_F/a=(2/a)(g\,eF)^{-1/4}$:
\begin{equation}
\rho_c\alpha=\left[\frac{(2\rho_c/a)^4}{g\,eF}\right]^{1/4}.
\end{equation}
The factor $r_F^{-2}\propto F^{1/2}$ in (\ref{scaled}) adds $\frac12\ln F$, which is of slower order. Therefore
\begin{equation}
\boxed{\;\ln j=-\left(\frac{F_0}{F}\right)^{1/4}+\text{slower terms},\qquad
F_0=\frac{16\,\rho_c^4}{g\,e\,a^4}\;}
\label{law}
\end{equation}
for $r_F\gg a$. A stronger field widens the energy strip, more sites become targets, and the critical hop $r_c=\rho_cr_F$ shortens. The field $F_0$ is a parameter of the exponent. At $F=F_0$ one would have $\alpha=1/\rho_c$, outside the regime of the derivation.

\section*{(e) The number $\rho_c$}

\textbf{Question.} How can $\rho_c$ be obtained, and how closely does the current follow (\ref{lnJ}) at finite $\alpha$?

\textbf{Solution.} As $\alpha\to\infty$, the shortest allowed hop always occurs first. One can execute hops in that order in a periodic box and, after a transient, record the longest hop that keeps recurring. Three random samples were treated this way, each at two fields with ratio 6. The box was the same at both fields, with edge 5.2 in units of the lower-field $r_F$. In that unit the critical hops were 0.900, 0.947 and 0.961 at the lower field and 0.581, 0.563 and 0.593 at the higher. The means, 0.936 and 0.579, give
\begin{equation}
r_c\propto F^{-p},\qquad p=\frac{\ln(0.936/0.579)}{\ln 6}\approx0.27 ,
\end{equation}
close to $1/4$ given the scatter of several per cent. By part (c) the two fields are the same scaled problem in boxes of edge 5.2 and 8.1 in their own $r_F$, so the departure of $p$ from $1/4$ measures only how $\rho_c$ changes with box and sample. Each in its own $r_F$, the means are $\rho_c=0.94$ and $0.91$. The second belongs to the box that is larger in units of $r_F$ and is used below. No extrapolation to infinite size was made, and with three samples $\rho_c$ should be trusted only to about 5\%. The cycle that is reached also depends on the starting filling, which can shift the recurring hop of one sample by several per cent. Further samples in boxes of edge 8 to 12$\,r_F$ give means near 0.88.

This threshold is slightly below the mean nearest-target distance of part (a). At $\rho=0.906$ an electron at a sharp Fermi level has $\pi\rho^4/4=0.53$ targets on average, but by (\ref{hot}) one lifted to $u=\rho$ has 2.8. Moreover, current needs some continuous paths, not a target for every electron. In these samples the recurring hops ended on 13 to 31 sites.

At finite $\alpha$ the hops can be drawn at random with their rates (kinetic Monte Carlo), with at most one electron per site. For the lower-field samples the averages of $\ln J$ at $\alpha=8,12,16,20,24$ are $-8.54$, $-12.82$, $-16.91$, $-20.90$ and $-24.94$. The slope $-d\ln J/d\alpha$ is 1.05 between 8 and 16 and 1.00 between 16 and 24. The dependence is nearly linear, but a fit from 12 to 24 gives 1.01, which is 8\% above the threshold 0.936 of the same samples. A factor $\alpha^{-\gamma}$ in $J$ would add $\gamma/\alpha$ to the slope and account for the sign and the decrease of the difference; that this is its origin is a conjecture.

\section*{(f) Where another law takes over}

\textbf{Question.} What changes at finite temperature, in a very thin film, and when Coulomb interaction depletes the states at the Fermi level?

\textbf{Solution.} \emph{Temperature.} Absorbing an energy $\Delta$ costs a factor $e^{-\Delta/kT}$. It admits targets that the field alone would admit a distance $\Delta/(eF)$ further on. As an estimate, take this distance as the amount by which a typical hop is shortened; the gain is then a factor $e^{2\Delta/(eFa)}$. A single hop can be shortened by much more if a near site lies just out of reach. Cost and typical gain balance at
\begin{equation}
kT\approx\tfrac12\,eFa .
\label{Tlimit}
\end{equation}
This marks a gradual crossover, not a sharp limit. Even below it, a short hop that absorbs a small energy can be faster than a critical hop, so activation is a small correction only when $kT$ is well below $\tfrac12\,eFa$.
In the opposite limit of weak field, a hop of length $r$ finds a site within $\Delta$ when $(4\pi/3)r^3g\Delta\approx1$. One then minimizes
\begin{equation}
\frac{2r}{a}+\frac{3}{4\pi g\,kT\,r^3}
\quad\Rightarrow\quad r^4=\frac{9a}{8\pi g\,kT}.
\end{equation}
At the minimum the second term is one third of the first, and the exponent is $8r/(3a)\propto T^{-1/4}$, Mott's law. Replacing $kT$ by $eFa/2$ gives $r^4=9/(4\pi g\,eF)$, or $r=0.92\,r_F$. At (\ref{Tlimit}) the two regimes thus have hops of similar length. The exponents there, $8r/(3a)=2.5\,r_F/a$ and $2r_c/a=1.8\,r_F/a$, agree only up to a numerical factor, as these are estimates.

\emph{Thin film.} If the thickness $d$ is much smaller than $r_c$ and the field lies in the plane, the half ball becomes a half disc:
\begin{equation}
N=gd\,eF\int_0^r r'^2dr'\int_{-\pi/2}^{\pi/2}\cos\varphi\,d\varphi=\frac23\,gd\,eF\,r^3 .
\end{equation}
The same scaling then gives $r_c\propto F^{-1/3}$. The power $1/4$ requires a film much thicker than the critical hop.

\emph{Coulomb gap.} Let $\kappa$ be the relative permittivity and $q=e^2/(4\pi\epsilon_0\kappa)$. Interaction matters for states within $\Delta_C$ of the Fermi level if their spacing $r$ satisfies $q/r\approx\Delta_C$ and $g\Delta_Cr^3\approx1$. Eliminating $r$ gives
\begin{equation}
\Delta_C\approx g^{1/2}q^{3/2}.
\end{equation}
The law (\ref{law}) needs an energy drop $eFr_c\gg\Delta_C$. Well inside the gap, where the density of states grows as $\varepsilon^2$, the count becomes $N\propto(eFr)^3r^3$, and the exponent varies as $F^{-1/2}$.

\section*{(g) A disordered BaTiO$_3$ film}

\textbf{Question.} For a strongly oxygen-deficient, disordered BaTiO$_3$ film at 1~K take the rough values $g=4\times10^{20}\ \mathrm{eV^{-1}cm^{-3}}$, $a=0.4$~nm and $\nu_0=10^{12}\ \mathrm{s^{-1}}$. Find $F_0$ and the current density at 0.05, 0.08 and 0.12~MV/cm, and judge the neglected effects.

\textbf{Solution.} In nanometres and electronvolts $g=0.4\ \mathrm{eV^{-1}nm^{-3}}$. With $\rho_c=0.906$,
\begin{equation}
F_0=\frac{16(0.906)^4}{0.4\,(0.4)^4}\ \frac{\mathrm V}{\mathrm{nm}}\approx1.05\times10^3\ \frac{\mathrm V}{\mathrm{nm}}\approx1.1\times10^4\ \frac{\mathrm{MV}}{\mathrm{cm}} .
\end{equation}
At 0.05~MV/cm, $eF=0.005$~eV/nm, so $r_F=(0.002)^{-1/4}=4.73$~nm and $\alpha=23.6$. Linear interpolation of the simulated values gives $\ln J=-24.6$. The current unit is $e\nu_0/r_F^2=7.2\times10^5\ \mathrm{A/cm^2}$, hence $j\approx1.5\times10^{-5}\ \mathrm{A/cm^2}$. The same steps at the other fields give:

\begin{center}
\begin{tabular}{cccccc}
$F$ (MV/cm) & $r_F$ (nm) & $r_c$ (nm) & $eFr_c$ (meV) & $(F_0/F)^{1/4}$ & $j$ (A/cm$^2$)\\
0.05 & 4.73 & 4.3 & 21 & 21.4 & $1.5\times10^{-5}$\\
0.08 & 4.20 & 3.8 & 30 & 19.1 & $2.7\times10^{-4}$\\
0.12 & 3.80 & 3.4 & 41 & 17.2 & $2.5\times10^{-3}$
\end{tabular}
\end{center}

The digits serve to follow the arithmetic and do not express accuracy. The thresholds of finite samples scatter by several per cent, and a change of 5\% in $\rho_c$ shifts $F_0$ by about 20\% and $j$ by a factor of two to three. The currents come from the smaller box; two samples of edge $8.1\,r_F$ give $\ln J$ higher by about 0.5 to 0.8, roughly a factor of two in $j$.

From the first field to the last, the simulated $\ln j$ rises by 5.12 and the exponential law alone by 4.21. The factor $r_F^{-2}$ contributes $\frac12\ln2.4=0.44$. The remaining 0.47 comes from the simulated slope, near 1.0 instead of 0.906. About 0.14 of it reflects the higher threshold, 0.936, found at the field at which the currents were simulated, a difference from 0.906 that lies within the scatter of the samples; the rest is presumably an effect of finite $\alpha$, which was not tested separately. A straight line through $\ln j$ against $F^{-1/4}$ in this range would therefore yield an apparent $F_0$ larger by $(5.12/4.21)^4\approx2.2$.

\emph{Tilted barrier.} A tail of radius $a$ corresponds to a depth $U=\hbar^2/(2ma^2)$, which is 238~meV for the free-electron mass and 79~meV for three times that mass. For a hop along the field the exponent $2r_c/a$ becomes
\begin{equation}
\frac2a\int_0^{r_c}\!\sqrt{1-\frac{eFs}{U}}\,ds=\frac{4U}{3a\,eF}\left[1-\left(1-\frac{eFr_c}{U}\right)^{3/2}\right].
\end{equation}
At 0.05~MV/cm it falls from 21.4 to 20.9 for the light mass and to 19.9 for the heavy one. At 0.12~MV/cm it falls from 17.2 to 16.4 and 14.7, so for the heavy mass the rate changes by a factor of about 12. Escape into the band from a site at the Fermi level has the exponent $4U/(3a\,eF)$, at least 22 in all these cases and larger than that of a critical hop. A hop from the Fermi level can, however, lift an electron up to about $eFr_c$ above it, where the barrier is lower, and successive hops lift it further: in the steady state of the model about 5\% of the hops end above $eFr_c$ and about 1\% above $1.5\,eFr_c$. Take first a site at $eFr_c$. For the heavy mass at 0.12~MV/cm this leaves a depth of 38~meV and an exponent of only about $22\,(38/79)^{3/2}\approx7$. At 0.08~MV/cm the same estimate gives $33\,(49/79)^{3/2}\approx16$, slightly below the 17.1 of the critical hop in the tilted barrier. The comparison is rough, because a lifted electron has more targets and its next hop is usually shorter than the critical one. At $1.5\,eFr_c$ the escape exponent is about 2 at 0.12~MV/cm and about 24 at 0.05~MV/cm, and it is lower still on the rarer, higher sites. Escape into the band can thus compete with hopping: for the heavy mass the model is not reliable at the two higher fields, and it is not shown to be safe at the lowest.

\emph{Interaction and overlap.} The Coulomb gap is about 12~meV for $\kappa=20$ and 3~meV for $\kappa=50$, both rough permittivities. Against the 21~meV drop at the lowest field, the first is not small, and the constant density of states is then doubtful. The attraction $q/r_c$ between a moved electron and the empty site it leaves is about 17 and 7~meV at that field, so interaction is not clearly negligible for the larger permittivity either. With $n=2g\,eFr_c$ states taking part, $n^{1/3}a$ is 0.10 to 0.13, below the value of about one quarter at which localization is usually lost. This count leaves out the localized states outside the hopping strip. If $g$ stayed constant over a total width of 0.5~eV, $n^{1/3}a$ would be 0.23, close to that value, so localization is an assumption here and not a result.

\emph{The real case.} The values of $g$, $a$ and $\nu_0$ are rough assumptions for a heavily reduced film, not measurements, and a changed $a$ enters $F_0$ as $a^{-4}$. The model also omits the lattice distortion that can form around a localized electron and the internal fields of ferroelectric regions; either could change the hopping in real BaTiO$_3$. The fields are 5 to 12\% of a breakdown field taken roughly as 1~MV/cm. The assumption that devices break most plainly is low temperature. By (\ref{Tlimit}), $T$ must lie well below 12~K at the lowest field and 28~K at the highest, as 1~K does. At 300~K, $kT=26$~meV, and Mott's estimate gives $r=1.9$~nm and an exponent near 13 instead of 21 at 0.05~MV/cm. In this model the hopping rate would be higher by a factor of several thousand and set by temperature. For the depths $U$ above, $U/kT$ is only about 9 or 3, so thermal activation into the band, which the model omits, could matter even more. Either way, (\ref{law}) does not describe such a film at room temperature.
